**Sturm counting of double-well subbands**

For a symmetric tridiagonal matrix with diagonal $a_i$ and off-diagonals $b_i$, the number of negative pivots $q_i=a_i-E-b_{i-1}^2/q_{i-1}$ equals the number of levels below $E$. The program asserts this against dense diagonalization of random matrices, on chains with vanishing pivots, and against the nodes of a shooting solution. For a symmetric GaN/AlGaN double well of nonpolar orientation, with flat bands (ordinary c-plane wells carry polarization fields of order MV/cm, which destroy the nearly degenerate pairs), it asserts agreement with the continuum matching condition, second-order grid convergence and the logarithmic bound on halvings. Counts in 40-digit arithmetic confirm the final brackets once they are widened by the rounding bound of about $5\times10^{-14}$ eV. The output shows four subbands below the barrier edge, with a lower pair split by 0.84 µeV, while a 1 meV sign-change scan finds none of them. At a 30 nm centre barrier the pairs are no longer separated, but all four levels remain counted. The last lines size stray fields, layer-width errors, non-parabolicity, mass and offset changes, band bending, broadening and temperature.

## Numerical check

```python
# Result under test: for a symmetric tridiagonal matrix T (diagonal a_i,
# off-diagonal b_i) the number of negative pivots
#     q_1 = a_1 - E,   q_i = a_i - E - b_{i-1}^2 / q_{i-1}
# equals the number of eigenvalues of T below E. Bisection on this integer
# isolates the subbands of a double quantum well, nearly degenerate ones too,
# as long as their splitting is well above the rounding error.
# Units: eV and nm; masses in units of the free-electron mass.
# KIN = hbar^2 / (2 m_e); h is the grid step; V is the conduction-band edge.
import math
import numpy as np
from mpmath import mp, mpf
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
UNIT_ROUNDOFF = np.finfo(float).eps / 2
TINY = 1e-280          # replacement for a vanishing pivot
WIDTH_TOL = 1e-14      # final bracket width, eV
OFFSET, M_WELL, M_BARRIER = 0.40, 0.20, 0.22
WELL, CENTRE, OUTER, STEP = 4.0, 8.0, 10.0, 0.05
evaluations = 0


def sturm_count(diag, off_squared, energy):
    """Number of negative pivots; off_squared starts with a zero."""
    global evaluations
    evaluations += 1
    count, q = 0, 1.0
    for a, b2 in zip(diag, off_squared):
        q = (a - energy) - b2 / q
        if abs(q) < TINY:
            q = TINY
        if q < 0:
            count += 1
    return count


def squares(off):
    return [0.0] + [b * b for b in off]


def build(left=WELL, centre=CENTRE, right=WELL, h=STEP, field=0.0,
          m_well=M_WELL, m_barrier=M_BARRIER, offset=OFFSET):
    """Diagonal, off-diagonal, node positions and lowest node potential."""
    layers = [(OUTER, offset, m_barrier), (left, 0.0, m_well),
              (centre, offset, m_barrier), (right, 0.0, m_well),
              (OUTER, offset, m_barrier)]
    cells = [round(w / h) for w, _, _ in layers]
    v_cell = np.repeat([v for _, v, _ in layers], cells)
    m_cell = np.repeat([m for _, _, m in layers], cells)
    t = KIN / (m_cell * h * h)
    z = h * (np.arange(1, len(t)) - len(t) / 2)
    v_node = (v_cell[:-1] + v_cell[1:]) / 2 + field * z
    diag = (t[:-1] + t[1:]) + v_node
    return diag.tolist(), (-t[1:-1]).tolist(), z, float(v_node.min())


def isolate(diag, off, low, high):
    """Brackets (lo, hi, index of first level, number of levels, halvings)."""
    off2 = squares(off)
    floor = 20 * 6 * UNIT_ROUNDOFF * max(abs(b) for b in off)
    stack = [(low, high, sturm_count(diag, off2, low),
              sturm_count(diag, off2, high), 0)]
    brackets = []
    while stack:
        lo, hi, n_lo, n_hi, depth = stack.pop()
        if n_hi == n_lo:
            continue
        if n_hi - n_lo == 1 or hi - lo <= floor:
            brackets.append((lo, hi, n_lo, n_hi - n_lo, depth))
            continue
        mid = (lo + hi) / 2
        n_mid = sturm_count(diag, off2, mid)
        stack.append((mid, hi, n_mid, n_hi, depth + 1))
        stack.append((lo, mid, n_lo, n_mid, depth + 1))
    return brackets


def refine(diag, off, brackets):
    """Final narrow bracket of every level."""
    off2, result = squares(off), []
    for lo0, hi0, first, number, _ in brackets:
        for k in range(first, first + number):
            lo, hi = lo0, hi0
            while hi - lo > WIDTH_TOL:
                mid = (lo + hi) / 2
                if sturm_count(diag, off2, mid) <= k:
                    lo = mid
                else:
                    hi = mid
            result.append((lo, hi))
    return result


def levels(offset=OFFSET, **changes):
    diag, off, _, v_min = build(offset=offset, **changes)
    final = refine(diag, off, isolate(diag, off, v_min, offset))
    return np.array([(lo + hi) / 2 for lo, hi in final])


def matching_levels(centre):
    """Continuum levels from matching psi and psi'/m at the interfaces."""
    def mismatch(energy, odd):
        k = math.sqrt(M_WELL * energy / KIN)
        kappa = math.sqrt(M_BARRIER * (OFFSET - energy) / KIN)
        th = math.tanh(kappa * centre / 2)
        inner = kappa / M_BARRIER * (1 / th if odd else th)
        outer = -kappa / M_BARRIER / math.tanh(kappa * OUTER)
        s, c, sn = k / M_WELL, math.cos(k * WELL), math.sin(k * WELL)
        return (-s * sn + inner * c) - outer * (c + inner / s * sn)
    grid, roots = np.linspace(1e-4, OFFSET - 1e-6, 801), []
    for odd in (False, True):
        f = [mismatch(e, odd) for e in grid]
        for i in range(len(grid) - 1):
            if f[i] * f[i + 1] < 0:
                roots.append(brentq(mismatch, grid[i], grid[i + 1],
                                    args=(odd,), xtol=1e-16, rtol=1e-15))
    return np.array(sorted(roots))


# Pivot count and determinant sign against dense linear algebra
rng = np.random.default_rng(7)
for _ in range(200):
    a, b, e = rng.normal(size=12), rng.normal(size=11), rng.normal()
    dense = np.diag(a) + np.diag(b, 1) + np.diag(b, -1)
    n = sturm_count(a.tolist(), squares(b.tolist()), e)
    assert n == np.sum(np.linalg.eigvalsh(dense) < e)
    assert np.linalg.slogdet(dense - e * np.eye(12))[0] == (-1) ** n
# Vanishing pivots: the uniform chain has levels 2 cos(j pi / (n + 1))
for n in (7, 8):
    below = sum(1 for j in range(1, n + 1) if 2 * j > n + 1)
    assert sturm_count([0.0] * n, squares([1.0] * (n - 1)), 0.0) == below

# Main double well
diag, off, z, v_min = build()
off2 = squares(off)
evaluations = 0
total = sturm_count(diag, off2, OFFSET)
brackets = isolate(diag, off, v_min, OFFSET)
evals_isolate = evaluations
final = refine(diag, off, brackets)
evals_all = evaluations
E = np.array([(lo + hi) / 2 for lo, hi in final])
dense = np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)
reference = np.linalg.eigvalsh(dense)
assert total == len(E) == np.sum(reference < OFFSET)
assert np.max(np.abs(E - reference[:total])) < 1e-11

# Halvings needed for isolation never exceed the logarithmic bound
for k, (_, _, _, number, depth) in enumerate(brackets):
    gap = min(abs(E[k] - E[j]) for j in range(total) if j != k)
    assert number == 1
    assert depth <= math.ceil(math.log2((OFFSET - v_min) / gap))

# Rounding bound: 40-digit counts confirm the slightly widened brackets
mp.dps = 40
rounding = 6 * UNIT_ROUNDOFF * max(abs(b) for b in off)
diag_mp = [mpf(a) for a in diag]
off2_mp = [mpf(0)] + [mpf(b) ** 2 for b in off]
for k, (lo, hi) in enumerate(final):
    assert sturm_count(diag_mp, off2_mp, mpf(lo) - rounding) <= k
    assert sturm_count(diag_mp, off2_mp, mpf(hi) + rounding) >= k + 1

# Continuum limit: second-order grid error, removed by extrapolation
exact = matching_levels(CENTRE)
coarse = levels(h=2 * STEP)
assert len(exact) == len(coarse) == total
ratio = (coarse - exact) / (E - exact)
assert np.all(np.abs(ratio - 4) < 0.5)
extrapolated = (4 * E - coarse) / 3
assert np.max(np.abs(extrapolated - exact)) < 2e-6
split, split_exact = E[1] - E[0], exact[1] - exact[0]
split_extra = extrapolated[1] - extrapolated[0]
assert abs(split_extra / split_exact - 1) < 1e-3

# Shooting solution: nodes equal the count; an endpoint sign scan misses pairs
scan = np.arange(0.0005, OFFSET, 0.001)
previous, current = np.zeros_like(scan), np.ones_like(scan)
nodes = np.zeros(len(scan), dtype=int)
hop = [0.0] + [-b for b in off] + [-off[-1]]
for i, a in enumerate(diag):
    following = ((a - scan) * current - hop[i] * previous) / hop[i + 1]
    nodes += following * current < 0
    previous, current = current, following
assert all(n == sturm_count(diag, off2, e) for n, e in zip(nodes, scan))
found = int(np.sum(current[1:] * current[:-1] < 0))
assert found == np.sum(np.histogram(reference, bins=scan)[0] % 2)
assert found <= total - 2

print(f"wells {WELL} nm, centre barrier {CENTRE} nm, outer {OUTER} nm")
print(f"offset {OFFSET} eV, masses {M_WELL} (well) {M_BARRIER} (barrier)")
print(f"hbar^2/(2 m_e) = {KIN:.7f} eV nm^2")
print(f"grid step {STEP} nm, matrix size {len(diag)}")
print(f"largest |off-diagonal| = {max(-b for b in off):.3f} eV")
print(f"subbands below barrier edge: {total}")
for k in range(total):
    print(f"level {k}: grid {E[k]:.9f}, continuum {exact[k]:.9f} eV, "
          f"isolated after {brackets[k][4]} halvings")
print("grid errors (ueV):", np.round((E - exact) * 1e6, 2))
print("error ratio, double step / step:", np.round(ratio, 3))
print("extrapolated errors (ueV):",
      np.round((extrapolated - exact) * 1e6, 4))
print(f"lower splitting: grid {split*1e6:.5f}, extrapolated "
      f"{split_extra*1e6:.5f}, continuum {split_exact*1e6:.5f} ueV")
print(f"upper splitting: grid {(E[3]-E[2])*1e6:.3f}, "
      f"continuum {(exact[3]-exact[2])*1e6:.3f} ueV")
print(f"next level of the box (above edge): {reference[total]:.5f} eV")
print(f"Sturm counts: {evals_isolate} to isolate, {evals_all} in all")
print(f"rounding bound on a level: {rounding:.2e} eV")
print(f"1 meV sign-change scan finds {found} of {total} levels")

# Wider centre barriers: exponential splitting and the rounding limit
splits = {}
for width in (4.0, 8.0, 12.0, 16.0):
    d, o, _, v = build(centre=width)
    br = isolate(d, o, v, OFFSET)
    fin = refine(d, o, br)
    splits[width] = sum(fin[1]) / 2 - sum(fin[0]) / 2
    ref = matching_levels(width)
    assert len(fin) == len(ref) == total
    assert abs(splits[width] / (ref[1] - ref[0]) - 1) < 0.02
    bound = math.ceil(math.log2((OFFSET - v) / splits[width]))
    assert br[0][4] <= bound
    print(f"barrier {width:4.1f} nm: splitting {splits[width]:.4e} eV, "
          f"halvings {br[0][4]}, bound {bound}")
kappa = math.sqrt(M_BARRIER * (OFFSET - exact[0]) / KIN)
slope = math.log(splits[8.0] / splits[12.0]) / 4
assert abs(slope / kappa - 1) < 0.01
print(f"decay of splitting {slope:.4f}, kappa {kappa:.4f} 1/nm")
d, o, _, v = build(centre=30.0)
cluster = [item[3] for item in isolate(d, o, v, OFFSET)]
assert sum(cluster) == total
print(f"barrier 30.0 nm: levels per final bracket {cluster}, "
      f"expected splitting {splits[16.0]*math.exp(-14*kappa):.1e} eV")

# Neglected effects, sized for these numbers
_, vec = eigh_tridiagonal(np.array(diag), np.array(off),
                          select='i', select_range=(0, 1))
distance = 2 * abs(np.sum(vec[:, 0] * z * vec[:, 1]))
print(f"two-level distance d = {distance:.4f} nm")
for volts_per_cm in (10.0, 1000.0):
    f = volts_per_cm * 1e-7
    tilted = levels(field=f)
    gap, model = tilted[1] - tilted[0], math.hypot(split, f * distance)
    assert abs(gap / model - 1) < 0.01
    print(f"field {volts_per_cm:.0f} V/cm: lower gap {gap*1e6:.3f}, "
          f"two-level formula {model*1e6:.3f} ueV")
print(f"field with e F d = splitting: {split/distance*1e7:.3f} V/cm")
uneven = levels(left=WELL + 0.3)
print(f"one well 0.3 nm wider: lower gap {(uneven[1]-uneven[0])*1e3:.3f} meV")

GAP_WELL, GAP_BARRIER = 3.4, 4.0
for k in (0, 2):
    energy = E[k]
    for _ in range(25):
        old = energy
        energy = levels(m_well=M_WELL * (1 + old / GAP_WELL),
                        m_barrier=M_BARRIER
                        * (1 + (old - OFFSET) / GAP_BARRIER))[k]
    assert abs(energy - old) < 1e-9
    print(f"non-parabolic shift of level {k}: {(energy-E[k])*1e3:.2f} meV "
          f"(gaps {GAP_WELL}, {GAP_BARRIER} eV)")
heavy = levels(m_well=1.1 * M_WELL, m_barrier=1.1 * M_BARRIER)
print(f"masses +10 %: levels 0, 2 shift {(heavy[0]-E[0])*1e3:.2f}, "
      f"{(heavy[2]-E[2])*1e3:.2f} meV")
for other in (0.3, 0.5):
    changed = levels(offset=other)
    print(f"offset {other} eV: {len(changed)} subbands, "
          f"level 0 at {changed[0]:.4f} eV")

SHEET, EPS_R, MOBILITY, TEMP = 1e12, 9.5, 1000.0, 300.0
bending = (sc.e * SHEET / 2 * 1e4 * WELL * 1e-9 / (sc.epsilon_0 * EPS_R))
broadening = sc.hbar / (MOBILITY * 1e-4 * M_WELL * sc.m_e)
kT = sc.k * TEMP / sc.e
dos = M_WELL / (2 * math.pi * KIN)


def filling(mu):
    return dos * kT * np.log1p(np.exp((mu - E) / kT))


mu = brentq(lambda x: filling(x).sum() - SHEET * 1e-14, -1.0, 1.0)
share = filling(mu)[2:].sum() / filling(mu).sum()
print(f"sheet density {SHEET:.0e} cm^-2, relative permittivity {EPS_R}")
print(f"band bending per well, symmetric doping: at most {bending*1e3:.1f} meV")
print(f"broadening hbar/tau at {MOBILITY:.0f} cm2/Vs: "
      f"{broadening*1e3:.2f} meV")
print(f"kT at {TEMP:.0f} K: {kT*1e3:.2f} meV; Fermi level minus level 0: "
      f"{(mu-E[0])*1e3:.2f} meV")
print(f"share of carriers in the upper pair: {share:.2e}")
print("verified")
```

Running it gives:

```
wells 4.0 nm, centre barrier 8.0 nm, outer 10.0 nm
offset 0.4 eV, masses 0.2 (well) 0.22 (barrier)
hbar^2/(2 m_e) = 0.0380998 eV nm^2
grid step 0.05 nm, matrix size 719
largest |off-diagonal| = 76.200 eV
subbands below barrier edge: 4
level 0: grid 0.062616372, continuum 0.062598471 eV, isolated after 19 halvings
level 1: grid 0.062617209, continuum 0.062599306 eV, isolated after 19 halvings
level 2: grid 0.238232076, continuum 0.238226526 eV, isolated after 9 halvings
level 3: grid 0.238291215, continuum 0.238285623 eV, isolated after 9 halvings
grid errors (ueV): [17.9  17.9   5.55  5.59]
error ratio, double step / step: [3.991 3.991 3.983 3.983]
extrapolated errors (ueV): [0.0545 0.0545 0.0308 0.0309]
lower splitting: grid 0.83688, extrapolated 0.83488, continuum 0.83488 ueV
upper splitting: grid 59.140, continuum 59.097 ueV
next level of the box (above edge): 0.41047 eV
Sturm counts: 30 to isolate, 158 in all
rounding bound on a level: 5.08e-14 eV
1 meV sign-change scan finds 0 of 4 levels
barrier  4.0 nm: splitting 2.2226e-04 eV, halvings 11, bound 11
barrier  8.0 nm: splitting 8.3688e-07 eV, halvings 19, bound 19
barrier 12.0 nm: splitting 3.1511e-09 eV, halvings 25, bound 27
barrier 16.0 nm: splitting 1.1852e-11 eV, halvings 32, bound 35
decay of splitting 1.3955, kappa 1.3958 1/nm
barrier 30.0 nm: levels per final bracket [2, 2], expected splitting 3.9e-20 eV
two-level distance d = 12.0000 nm
field 10 V/cm: lower gap 12.029, two-level formula 12.029 ueV
field 1000 V/cm: lower gap 1200.000, two-level formula 1200.000 ueV
field with e F d = splitting: 0.697 V/cm
one well 0.3 nm wider: lower gap 6.262 meV
non-parabolic shift of level 0: 0.71 meV (gaps 3.4, 4.0 eV)
non-parabolic shift of level 2: -6.51 meV (gaps 3.4, 4.0 eV)
masses +10 %: levels 0, 2 shift -4.18, -14.52 meV
offset 0.3 eV: 4 subbands, level 0 at 0.0575 eV
offset 0.5 eV: 6 subbands, level 0 at 0.0665 eV
sheet density 1e+12 cm^-2, relative permittivity 9.5
band bending per well, symmetric doping: at most 38.1 meV
broadening hbar/tau at 1000 cm2/Vs: 5.79 meV
kT at 300 K: 25.85 meV; Fermi level minus level 0: -34.81 meV
share of carriers in the upper pair: 1.26e-03
verified
```
